# A Hadamard Gate Promotes a Visible Spin to a Deep Hidden Unit: a numerical check

```python
"""
Result under test: a Hadamard gate on visible bit l of a restricted Boltzmann
machine (RBM) gives exactly a deep Boltzmann machine in which the old visible
bit is a summed (hidden) variable g that keeps its couplings to the hidden bits.
Its bias is unchanged when x is linked straight to g, and gains i*pi/2 when the
link runs through the extra hidden bit k.

RBM: Psi(v) = sum_h exp(a.v + b.h + v.W.h), all bits 0 or 1, complex parameters.
x = new visible bit, g = promoted old bit, k = extra hidden bit that makes the
network strictly layered (layer 0 visible, layers 1 and 2 hidden).
All quantities are dimensionless; amplitudes are not normalised.
"""
import itertools
import numpy as np
from scipy.linalg import hadamard

PI = np.pi


def bits(n):
    return np.array(list(itertools.product((0, 1), repeat=n)))


def rbm_amplitudes(a, b, W):
    """Amplitudes with the hidden bits summed analytically."""
    v = bits(len(a))
    return np.exp(v @ a) * np.prod(1 + np.exp(b + v @ W), axis=1)


def apply_matrix(matrix, psi, spin):
    n = int(np.log2(len(psi)))
    tensor = np.tensordot(matrix, psi.reshape([2] * n), axes=(1, spin))
    return np.moveaxis(tensor, 0, spin).reshape(-1)


def make_network(a, b, W):
    n, m = W.shape
    J = np.zeros((n + m, n + m), complex)   # each link is stored once
    J[:n, n:] = W
    return dict(bias=np.concatenate([a, b]).astype(complex), J=J,
                visible=list(range(n)), layer=[0] * n + [1] * m, factor=1.0)


def enlarge(net, count):
    return dict(bias=np.append(net["bias"], np.zeros(count)),
                J=np.pad(net["J"], ((0, count), (0, count))),
                visible=list(net["visible"]), layer=list(net["layer"]),
                factor=net["factor"])


def promote_direct(net, spin):
    """New visible bit x linked straight to the promoted bit g."""
    new, g, x = enlarge(net, 1), net["visible"][spin], len(net["bias"])
    new["J"][x, g] = 1j * PI
    new["visible"][spin] = x
    new["layer"][g] = 2
    new["layer"].append(0)
    new["factor"] = net["factor"] / np.sqrt(2)
    return new


def promote_layered(net, spin):
    """New visible bit x linked to g through one extra hidden bit k."""
    new, g, x = enlarge(net, 2), net["visible"][spin], len(net["bias"])
    k = x + 1
    new["bias"][[x, g, k]] += 1j * PI / 2
    new["J"][k, x] = new["J"][k, g] = -1j * PI
    new["visible"][spin] = x
    new["layer"][g] = 2
    new["layer"] += [0, 1]
    new["factor"] = net["factor"] * 0.5 * np.exp(-1j * PI / 4)
    return new


def network_amplitudes(net):
    """Explicit sum over every configuration of every unit."""
    s = bits(len(net["bias"]))
    weight = np.exp(s @ net["bias"] + np.sum((s @ net["J"]) * s, axis=1))
    n = len(net["visible"])
    index = s[:, net["visible"]] @ (2 ** np.arange(n - 1, -1, -1))
    psi = np.zeros(2 ** n, complex)
    np.add.at(psi, index, weight)
    return net["factor"] * psi


def is_layered(net):
    rows, cols = np.nonzero(net["J"])
    layer = np.array(net["layer"])
    return bool(np.all(np.abs(layer[rows] - layer[cols]) == 1))


def close(first, second):
    return np.allclose(first, second, rtol=1e-10, atol=1e-10)


def summed_factor(a_l, w_l, x, h):
    """Sum over the promoted bit g at fixed x and hidden bits h."""
    return sum(np.exp(g * (a_l + np.dot(w_l, h) + 1j * PI * x)) for g in (0, 1))


def four_factors(a_l, w_l, x):
    return [summed_factor(a_l, w_l, x, h) for h in ((0, 0), (0, 1), (1, 0), (1, 1))]


def eliminate_single(a, b, W, spin, unit):
    """Same-size RBM when the spin couples to one hidden unit only."""
    A, p = np.exp(complex(a[spin])), np.exp(complex(W[spin, unit]))
    a2, b2, W2 = a.astype(complex), b.astype(complex), W.astype(complex)
    alpha = np.log((1 - A) / (1 + A))
    beta = np.log((1 + A * p) / (1 + A))
    omega = np.log((1 - A * p) * (1 + A) / ((1 + A * p) * (1 - A)))
    a2[spin], W2[spin, unit] = alpha, omega
    b2[unit] += beta
    return a2, b2, W2, (1 + A) / np.sqrt(2), (alpha, beta, omega)


H = hadamard(2) / np.sqrt(2)
X = np.array([[0, 1], [1, 0]])
Z = np.diag([1, -1])
rng = np.random.default_rng(7)


def random_complex(*shape):
    return 0.6 * (rng.normal(size=shape) + 1j * rng.normal(size=shape))


# Random complex machines: every spin, both forms of the new network.
for trial in range(4):
    ra, rb, rW = random_complex(3), random_complex(2), random_complex(3, 2)
    start = make_network(ra, rb, rW)
    psi0 = rbm_amplitudes(ra, rb, rW)
    assert close(network_amplitudes(start), psi0)
    for spin in range(3):
        target = apply_matrix(H, psi0, spin)
        direct, layered = promote_direct(start, spin), promote_layered(start, spin)
        assert close(network_amplitudes(direct), target)
        assert close(network_amplitudes(layered), target)
        assert is_layered(layered) and not is_layered(direct)
    # Sequences of gates, with a repeated gate among them.
    for sequence in ((0, 1, 2), (0, 1, 0), (2, 2)):
        net, target = start, psi0
        for spin in sequence:
            net, target = promote_layered(net, spin), apply_matrix(H, target, spin)
        assert close(network_amplitudes(net), target)
        assert is_layered(net) and max(net["layer"]) == 2
        assert len(net["bias"]) == 5 + 2 * len(sequence)
    # Failure of factorisation over hidden bits after g is summed.
    for x in (0, 1):
        f00, f01, f10, f11 = four_factors(ra[0], rW[0], x)
        predicted = ((-1) ** x * np.exp(ra[0])
                     * (np.exp(rW[0, 0]) - 1) * (np.exp(rW[0, 1]) - 1))
        assert close(f11 * f00 - f10 * f01, predicted)
        assert abs(predicted) > 1e-6
        for trivial in (0, 2j * PI):
            f00, f01, f10, f11 = four_factors(ra[0], [rW[0, 0], trivial], x)
            assert close(f11 * f00, f10 * f01)
    # One coupled hidden unit: an RBM of the same size suffices.
    sW = rW.copy()
    sW[0, 1] = 0
    a2, b2, W2, scale, _ = eliminate_single(ra, rb, sW, 0, 0)
    assert close(scale * rbm_amplitudes(a2, b2, W2),
                 apply_matrix(H, rbm_amplitudes(ra, rb, sW), 0))
    # Zero bias is an excluded point of that elimination, not of the deep form.
    za = ra.copy()
    za[0] = 0
    assert abs(summed_factor(za[0], sW[0], 1, (0, 0))) < 1e-12
    assert close(network_amplitudes(promote_layered(make_network(za, rb, sW), 0)),
                 apply_matrix(H, rbm_amplitudes(za, rb, sW), 0))

# Worked example: gate on spin 1.
a = np.array([0.2, -0.3, 0.1])
b = np.array([0.1, -0.2])
W = np.array([[0.5, -0.4], [0.3, 0.6], [-0.7, 0.2]])
before = rbm_amplitudes(a, b, W)
deep = promote_layered(make_network(a, b, W), 0)
after = network_amplitudes(deep)
assert close(after, apply_matrix(H, before, 0))
assert np.max(np.abs(after.imag)) < 1e-10
norm_before, norm_after = np.sum(before ** 2), np.sum(np.abs(after) ** 2)
x_before = before @ apply_matrix(X, before, 0) / norm_before
z_after = np.vdot(after, apply_matrix(Z, after, 0)).real / norm_after
assert close(norm_before, norm_after) and close(x_before, z_after)


def show(z):
    return f"{z.real:+.5f}{z.imag:+.5f}i"


print("All numbers are dimensionless; amplitudes are unnormalised")
print("visible biases a1 a2 a3:", *a)
print("hidden biases b1 b2:", *b)
for i in range(3):
    print(f"couplings W{i+1}1 W{i+1}2:", *W[i])
print("bits v1v2v3 | amplitude before | amplitude after H on spin 1")
for v, old, new in zip(bits(3), before, after):
    print("".join(map(str, v)), f"| {old:.5f} | {new.real:+.5f}")
print("negative amplitudes before, after:", np.sum(before < 0), np.sum(after.real < 0))
print(f"squared norm before, after: {norm_before:.5f}, {norm_after:.5f}")
print(f"<X1> before, <Z1> after: {x_before:.6f}, {z_after:.6f}")
g_unit, x_unit, k_unit = 0, 5, 6
print("layered network: bias of x:", show(deep["bias"][x_unit]))
print("layered network: bias of g:", show(deep["bias"][g_unit]))
print("layered network: bias of k:", show(deep["bias"][k_unit]))
print("layered network: coupling k-x:", show(deep["J"][k_unit, x_unit]))
print("layered network: coupling k-g:", show(deep["J"][k_unit, g_unit]))
print("layered network: couplings g-h1, g-h2:", *deep["J"][g_unit, 3:5].real)
print("layered network: prefactor:", show(deep["factor"]))
print("units in layers 0, 1, 2:", *[deep["layer"].count(n) for n in range(3)])
for x in (0, 1):
    f00, f01, f10, f11 = [f.real for f in four_factors(a[0], W[0], x)]
    print(f"x={x}: F00 F01 F10 F11 = {f00:.5f} {f01:.5f} {f10:.5f} {f11:.5f}")
    print(f"x={x}: F11*F00 - F10*F01 = {f11*f00-f10*f01:.5f}")
    print(f"x={x}: cross ratio F11*F00/(F10*F01) = {f11*f00/(f10*f01):.5f}")

# Variant in which spin 1 couples to the first hidden unit only.
W_single = W.copy()
W_single[0, 1] = 0
a2, b2, W2, scale, (alpha, beta, omega) = eliminate_single(a, b, W_single, 0, 0)
variant = apply_matrix(H, rbm_amplitudes(a, b, W_single), 0)
error = np.max(np.abs(scale * rbm_amplitudes(a2, b2, W2) - variant))
assert error < 1e-10
print("variant W12=0: new bias of spin 1 (alpha):", show(alpha))
print("variant W12=0: shift of b1 (beta):", show(beta))
print("variant W12=0: new b1:", show(b2[0]))
print("variant W12=0: new W11 (omega):", show(omega))
print("variant W12=0: prefactor (1+A)/sqrt(2):", show(scale))
print("checks complete")
```

Output:

```
All numbers are dimensionless; amplitudes are unnormalised
visible biases a1 a2 a3: 0.2 -0.3 0.1
hidden biases b1 b2: 0.1 -0.2
couplings W11 W12: 0.5 -0.4
couplings W21 W22: 0.3 0.6
couplings W31 W32: -0.7 0.2
bits v1v2v3 | amplitude before | amplitude after H on spin 1
000 | 3.82874 | +6.48233
001 | 3.42340 | +5.45761
010 | 4.59988 | +7.67963
011 | 4.02226 | +6.33348
100 | 5.33867 | -1.06768
101 | 4.29483 | -0.61619
110 | 6.26076 | -1.17442
111 | 4.93463 | -0.64515
negative amplitudes before, after: 0 4
squared norm before, after: 174.21096, 174.21096
<X1> before, <Z1> after: 0.961942, 0.961942
layered network: bias of x: +0.00000+1.57080i
layered network: bias of g: +0.20000+1.57080i
layered network: bias of k: +0.00000+1.57080i
layered network: coupling k-x: +0.00000-3.14159i
layered network: coupling k-g: +0.00000-3.14159i
layered network: couplings g-h1, g-h2: 0.5 -0.4
layered network: prefactor: +0.35355-0.35355i
units in layers 0, 1, 2: 3 3 1
x=0: F00 F01 F10 F11 = 2.22140 1.81873 3.01375 2.34986
x=0: F11*F00 - F10*F01 = -0.26122
x=0: cross ratio F11*F00/(F10*F01) = 0.95234
x=1: F00 F01 F10 F11 = -0.22140 0.18127 -1.01375 -0.34986
x=1: F11*F00 - F10*F01 = 0.26122
x=1: cross ratio F11*F00/(F10*F01) = -0.42152
variant W12=0: new bias of spin 1 (alpha): -2.30591+3.14159i
variant W12=0: shift of b1 (beta): +0.30505+0.00000i
variant W12=0: new b1: +0.40505+0.00000i
variant W12=0: new W11 (omega): +1.21638-0.00000i
variant W12=0: prefactor (1+A)/sqrt(2): +1.57077+0.00000i
checks complete
```
